\section*{Problem}

A small body, the node, has temperature $T$ and heat capacity $C>0$. One link joins it to a source held at $T_S$, a second link joins it to a drain held at $T_D$, and $T_S>T_D>0$. A gate can feed a heat current $J_G$ into the node. Show that a gain above 1 and a bistable memory both require a negative differential resistance. Then find when a link whose conductance grows as the power $n$ of its colder end's temperature gives a memory, and work out one case in numbers.

\section*{Premises and conventions}

The links store no heat, and the current through each link depends on its two end temperatures. The current $J_S$ is counted positive from source to node, $J_D$ from node to drain, and $J_G$ from gate to node. With the terminals held fixed, $J_S(T)$ and $J_D(T)$ have continuous derivatives on the range of $T$ considered. The heat capacity $C$ is constant. Energy conservation at the node reads
\begin{equation}\label{balance}
C\,\frac{dT}{dt}=J_S(T)-J_D(T)+J_G .
\end{equation}
The differential conductances seen from the node are
\begin{equation}\label{gdef}
g_S=-\frac{dJ_S}{dT},\qquad g_D=\frac{dJ_D}{dT},
\end{equation}
and the differential resistances are $R_S=1/g_S$ and $R_D=1/g_D$ where these conductances are not zero. The minus sign in $g_S$ is there because a rise of $T$ lowers the bias $T_S-T$ on the source link. An ordinary link, whose current grows with its bias, thus has a positive resistance on either side of the node.

\section*{(a) The gain formula \quad [3 marks]}

In a steady state the left side of \eqref{balance} vanishes, so
\begin{equation}\label{steady}
J_G=J_D(T)-J_S(T).
\end{equation}
Let the gate change the steady node temperature by $dT$. By \eqref{gdef} the two currents change by
\begin{equation}
dJ_D=g_D\,dT,\qquad dJ_S=-g_S\,dT .
\end{equation}
Inserting both into the differential of \eqref{steady} gives
\begin{equation}
dJ_G=(g_S+g_D)\,dT .
\end{equation}
For $g_S+g_D\neq 0$ the temperature step cancels from the ratio:
\begin{equation}\label{gain}
\frac{dJ_D}{dJ_G}=\frac{g_D}{g_S+g_D}=\frac{R_S}{R_S+R_D}.
\end{equation}
The last form follows on multiplying numerator and denominator by $R_SR_D$. The gain is the modulus
\begin{equation}
A=\left|\frac{R_S}{R_S+R_D}\right| .
\end{equation}

\section*{(b) The sign condition for amplification \quad [3 marks]}

Set $r=R_D/R_S$, with both resistances finite and not zero. Then
\begin{equation}
A=\frac{1}{|1+r|},
\end{equation}
and $A>1$ holds if and only if $0<|1+r|<1$. Written out, this is
\begin{equation}\label{window}
-2<\frac{R_D}{R_S}<0,\qquad R_D\neq -R_S .
\end{equation}
A negative ratio means that exactly one of the two resistances is negative. This is necessary for $A>1$. It is not sufficient, because \eqref{window} also demands $|R_D|<2|R_S|$.

If both resistances have the same sign, then $r>0$ and $A<1$. Two negative resistances therefore do not amplify.

\section*{(c) Stability of the node \quad [3 marks]}

Let $T_*$ be a steady state at constant $J_G$; the floating node is the case $J_G=0$. Write $T=T_*+u$ with small $u$. Expanding the right side of \eqref{balance} to first order, and using that it vanishes at $T_*$, gives
\begin{equation}\label{linear}
C\,\frac{du}{dt}=-(g_S+g_D)\,u ,
\end{equation}
with the conductances taken at $T_*$. The solution is
\begin{equation}\label{tau}
u(t)=u(0)\,e^{-t/\tau},\qquad \tau=\frac{C}{g_S+g_D}.
\end{equation}
If the sum is positive, small deviations decay. If it is negative, $\tau$ is negative and they grow. For a nonzero sum, the state is therefore stable if and only if
\begin{equation}\label{stable}
g_S+g_D=\frac{1}{R_S}+\frac{1}{R_D}>0 .
\end{equation}
The form with resistances applies where both are defined. A zero sum leaves the first-order test undecided.

This condition combines with the gain. Suppose that the drain link is ordinary, $g_D>0$, and that the node is stable at constant gate current. Then the denominator in \eqref{gain} is positive, and $g_D/(g_S+g_D)>1$ is equivalent to $g_D>g_S+g_D$, that is, to $g_S<0$. A stable amplifier with an ordinary drain link thus needs
\begin{equation}
-g_D<g_S<0 .
\end{equation}

\section*{(d) Two stable states need a negative slope \quad [4 marks]}

For the floating node define the net current
\begin{equation}
\Phi(T)=J_S(T)-J_D(T),\qquad \Phi'(T)=-(g_S+g_D).
\end{equation}
Let $T_1<T_3$ be two steady states that are stable by \eqref{stable}. Then $\Phi(T_1)=\Phi(T_3)=0$, and both slopes $\Phi'(T_1)$ and $\Phi'(T_3)$ are negative. Hence $\Phi$ is negative just above $T_1$ and positive just below $T_3$. One can choose temperatures $v<w$ between $T_1$ and $T_3$ such that
\begin{equation}
\Phi(v)<0<\Phi(w).
\end{equation}

\textit{An unstable state lies between.} By the intermediate value theorem $\Phi$ has a zero between $v$ and $w$. The zeros in this closed interval form a closed set, so there is a largest one; call it $T_2$. Above $T_2$ and up to $w$ the net current has no zero and ends positive, so it is positive throughout. A node started slightly above $T_2$ therefore warms until it has passed $w$. Since this happens however close to $T_2$ it starts, $T_2$ is unstable.

\textit{A negative differential resistance is present.} By the mean value theorem there is a temperature between $v$ and $w$ at which
\begin{equation}
\Phi'=\frac{\Phi(w)-\Phi(v)}{w-v}>0 .
\end{equation}
There $g_S+g_D<0$, so at least one of $g_S$ and $g_D$ is negative. If both links have nonnegative differential conductance at every node temperature between $T_1$ and $T_3$, two such stable states cannot exist.

\section*{(e) Writing and erasing \quad [3 marks]}

Let $T_1<T_2<T_3$ be all the steady states of the floating node, the outer two stable and the middle one unstable, with $\Phi<0$ between $T_1$ and $T_2$ and $\Phi>0$ between $T_2$ and $T_3$. Define
\begin{equation}\label{write}
W=\max_{T_1\le T\le T_2}\bigl[-\Phi(T)\bigr],\qquad
E=\max_{T_2\le T\le T_3}\Phi(T).
\end{equation}
Start at $T_1$ and apply a constant $J_G>W$. On the whole interval from $T_1$ to $T_2$ the right side of \eqref{balance} is at least $J_G-W>0$, so the node passes $T_2$ in a finite time. When the gate is switched off with the node between $T_2$ and $T_3$, the positive $\Phi$ carries it on to $T_3$. If instead $0<J_G\le W$, then $\Phi+J_G$ has a zero between $T_1$ and $T_2$. The node cannot cross the first such zero, because that zero is itself a steady solution of \eqref{balance} and solutions do not cross. So $W$ is the threshold for writing with a constant current. The same argument with signs reversed shows that erasing, from $T_3$ to $T_1$, needs the gate to draw more than $E$ out of the node.

\section*{(f) Slope of the given link \quad [3 marks]}

The model link carries, between a hot end at $T_h$ and a cold end at $T_c$,
\begin{equation}\label{law}
J=\kappa\,T_c^{\,n}\,(T_h-T_c),\qquad \kappa>0,\quad n\ge 1 .
\end{equation}
Varying the hot end gives $\partial J/\partial T_h=\kappa T_c^{\,n}>0$, an ordinary response. Varying the cold end gives, by the product rule,
\begin{equation}\label{slope}
\frac{\partial J}{\partial T_c}
=\kappa\left[nT_c^{\,n-1}(T_h-T_c)-T_c^{\,n}\right]
=\kappa\,T_c^{\,n-1}\left[nT_h-(n+1)T_c\right].
\end{equation}
This is positive for $T_c<nT_h/(n+1)$. Cooling the cold end then raises the bias and lowers the current. In terms of the bias, the negative slope occupies
\begin{equation}\label{bias}
T_h-T_c>\frac{T_h}{n+1}.
\end{equation}

Let both links obey \eqref{law}, with coefficients $\kappa_S$ and $\kappa_D$, and let $T_D\le T\le T_S$. In the source link the node is the cold end. In the drain link the cold end is the drain, whose temperature is fixed. With $G_S=\kappa_ST_S^{\,n}$ and $G_D=\kappa_DT_D^{\,n}$,
\begin{equation}\label{currents}
J_S=G_S\left(\frac{T}{T_S}\right)^{n}(T_S-T),\qquad J_D=G_D\,(T-T_D).
\end{equation}
Put $x=T/T_S$. The differential conductances follow from \eqref{gdef}:
\begin{equation}\label{gs}
g_S=G_S\left[(n+1)x^n-nx^{n-1}\right],\qquad g_D=G_D>0 .
\end{equation}
The negative resistance thus sits in the source link, at $x<n/(n+1)$.

\section*{(g) When the floating node is bistable \quad [5 marks]}

At $T\le T_D$ the source heats the node and the drain takes no heat from it, so $\Phi>0$. At $T\ge T_S$ the drain takes heat and the source gives none, so $\Phi<0$. All steady states therefore lie strictly between $T_D$ and $T_S$. Let
\begin{equation}
d=\frac{T_D}{T_S},\qquad a=\frac{G_D}{G_S},\qquad
H(x)=\frac{x^n(1-x)}{x-d}.
\end{equation}
From \eqref{currents} the net current is
\begin{equation}\label{phi}
\Phi=G_ST_S\,(x-d)\,[H(x)-a],\qquad d<x<1 ,
\end{equation}
so the steady states are the solutions of $H(x)=a$. The logarithmic derivative of $H$ is
\begin{equation}
\frac{H'}{H}=\frac{n}{x}-\frac{1}{1-x}-\frac{1}{x-d}
=-\frac{q(x)}{x(1-x)(x-d)},
\end{equation}
where bringing the terms to the common denominator yields
\begin{equation}
q(x)=nx^2-bx+nd,\qquad b=(n-1)+(n+1)d .
\end{equation}
Its discriminant factorises:
\begin{equation}\label{disc}
\Delta=b^2-4n^2d=(1-d)\left[(n-1)^2-(n+1)^2d\right].
\end{equation}

If $\Delta\le0$, then $q\ge0$ with at most one zero, and $H$ falls strictly from infinity at $x\to d$ to zero at $x=1$. There is then one steady state for every $a>0$. If $\Delta>0$, the zeros of $q$ are
\begin{equation}\label{turn}
x_\pm=\frac{b\pm\sqrt{\Delta}}{2n}.
\end{equation}
Both lie between $d$ and 1, for three reasons. First, $q(d)=d(1-d)>0$. Second, $q(1)=1-d>0$. Third, the vertex $b/(2n)$ exceeds $d$ by $(n-1)(1-d)/(2n)$ and falls short of 1 by $(n+1)(1-d)/(2n)$; the first of these is positive because $\Delta>0$ excludes $n=1$. So $H$ falls to a minimum at $x_-$, rises to a maximum at $x_+$, and falls to zero. Three steady states $x_1<x_2<x_3$ exist if and only if
\begin{equation}\label{result}
\frac{T_D}{T_S}<\left(\frac{n-1}{n+1}\right)^2
\quad\text{and}\quad
H(x_-)<\frac{G_D}{G_S}<H(x_+).
\end{equation}
Differentiating \eqref{phi} at a steady state, where $H=a$, gives
\begin{equation}
g_S+g_D=-G_S\,(x-d)\,H'(x).
\end{equation}
The sum is positive at $x_1$ and $x_3$, where $H$ falls, and negative at $x_2$, where $H$ rises. The outer states are stable and the middle one is unstable. For $n=1$ the first condition in \eqref{result} fails for every $T_D>0$, although \eqref{bias} still gives a negative slope. A negative slope is thus necessary for the memory but not sufficient.

\section*{(h) Numerical illustration \quad [6 marks]}

The model system is a metal island on a chip, with the source contact at 300 K and the drain contact at 30 K. The assumed link parameters are $n=$ 3, $G_S=$ 10 nW/K and $G_D=$ 1.2 nW/K. The assumed heat capacity of the island is 1 pJ/K.

\textit{Memory.} By \eqref{bias} the source link has negative slope for a bias above 75.0 K, that is, for an island below 225 K. The ratio $T_D/T_S=$ 0.100 lies below the limit 0.250 from \eqref{result}. Equation \eqref{turn} gives $x_-=$ 0.155 and $x_+=$ 0.645, so $G_D/G_S$ must lie between 0.0572 and 0.175. Its value is 0.120, and the island is bistable. Solving $H(x)=a$ numerically gives the three states, with $J=J_S=J_D$:

\begin{center}
\begin{tabular}{lcccc}
State & $T$ (K) & $J$ (nW) & $g_S$ (nW/K) & $g_S+g_D$ (nW/K)\\
\hline
Low, stable & 32.9 & 3.54 & −0.309 & 0.891\\
Middle, unstable & 113 & 99.2 & −2.11 & −0.912\\
High, stable & 257 & 272 & 3.07 & 4.27
\end{tabular}
\end{center}

The low state is stable although $g_S$ is negative there, because the drain conductance outweighs it. By \eqref{tau} small deviations decay with time constants of 1.12 ms in the low state and 0.234 ms in the high state.

The extrema in \eqref{write} lie where $g_S+g_D=0$. This sum has two zeros, at $x=$ 0.243 between the low and middle states and at $x=$ 0.686 between the middle and high states. There are no more, since by \eqref{gs} the sum falls for $x<(n-1)/(n+1)$ and rises above that point. Inserting the zeros into \eqref{phi} gives $W=$ 18.9 nW for writing and $E=$ 93.1 nW for erasing.

\textit{Transistor.} Let the gate current be set so that the same island rests at 210 K. Equations \eqref{currents} give $J_S=$ 309 nW and $J_D=$ 216 nW, and \eqref{steady} gives $J_G=$ −92.7 nW; the gate draws heat out. The differential resistances are
\begin{equation}
R_S=-1.02\ \text{K/nW},\qquad R_D=0.833\ \text{K/nW}.
\end{equation}
Their ratio $R_D/R_S=$ −0.817 lies inside the window \eqref{window}, and $g_S+g_D=$ 0.220 nW/K is positive, so the working point is stable at constant gate current. The gain is
\begin{equation}
A=\left|\frac{R_S}{R_S+R_D}\right|=5.45.
\end{equation}
In this model a small change of the gate current changes the drain current by 5.45 times as much, and the negative resistance of the source link supplies both this gain and the two memory states.